# Why 2D electron-phonon coupling ignores density until another valley fills

**Q:** I can change the electron density of a monolayer channel several-fold with a gate. More electrons mean a larger Fermi circle and more phonons that can scatter across it. Should the dimensionless electron-phonon coupling \(\lambda\) not grow?

**A:** That depends on what \(\lambda\) counts. I use the Fermi-surface definition at zero temperature. For one spin, in a sample of area \(A\),

\[
\lambda=\frac{1}{NA}\sum_{\mathbf k,\mathbf q}\frac{2|g|^2}{\hbar\omega}\,
\delta(\varepsilon_{\mathbf k}-E_F)\,\delta(\varepsilon_{\mathbf k+\mathbf q}-E_F).
\]

Here \(N\) is the density of states at the Fermi energy \(E_F\), per area and per spin, \(g\) is the matrix element for exchanging one phonon, and \(\omega\) is the phonon frequency. Both electron states lie on the Fermi surface, and the factor \(1/N\) averages over the initial one. So \(\lambda\) is a property of an average electron at the Fermi level, not a total over all electrons. What matters is how many final states that electron finds and how strongly each is coupled.

**Q:** Take the coupling first. Where does \(g\) come from?

**A:** An optical displacement \(u\) shifts the electron energy by \(Du\), where \(D\) is the optical deformation potential, an energy per length. I take \(D\) constant, meaning independent of wave vector and density, and unscreened. I normalize \(u\) so that the kinetic energy per area is \(\tfrac12\rho\dot u^2\), with \(\rho\) the mass per area.

One mode is then an oscillator of mass \(\rho A\). Half of its ground-state energy \(\hbar\omega/2\) is potential energy, so

\[
\tfrac12\rho A\omega^2\langle u^2\rangle=\tfrac14\hbar\omega
\quad\Rightarrow\quad
|g|^2=D^2\langle u^2\rangle=\frac{\hbar D^2}{2\rho A\omega}.
\]

The combination that enters \(\lambda\) is

\[
W\equiv\frac{2A|g|^2}{\hbar\omega}=\frac{D^2}{\rho\omega^2}.
\]

The area and \(\hbar\) have cancelled. With \(D\) and \(\omega\) fixed, \(W\) contains no density.

**Q:** And the final states? The circle does get longer.

**A:** It does, but the electrons on it also get faster. For a parabolic valley, \(\varepsilon=\hbar^2k^2/2m\), the density of states is the length of the Fermi circle divided by the energy gradient:

\[
N_1=\frac{1}{(2\pi)^2}\,\frac{2\pi k_F}{\hbar^2k_F/m}=\frac{m}{2\pi\hbar^2}.
\]

A thin energy shell has width \(dk=dE/(\hbar^2k_F/m)\). It becomes thinner in the same proportion as its circumference grows. In three dimensions the surface grows as \(k_F^2\) and the gradient still as \(k_F\), so the ratio would grow as \(k_F\).

Since \(g\) is constant, the double sum factorizes. Each sum over a delta function gives \(AN_1\), hence

\[
\lambda=\frac{(AN_1)^2}{N_1A}\,\frac{2|g|^2}{\hbar\omega}=N_1W
=\frac{mD^2}{2\pi\hbar^2\rho\omega^2}.
\]

The carrier density is absent. An elliptical valley changes nothing except the mass: dividing \(k_x\) by \(\sqrt{m_x/m}\) and \(k_y\) by \(\sqrt{m_y/m}\), with \(m=\sqrt{m_xm_y}\), makes it circular without changing areas in \(k\)-space.

**Q:** But phonons up to \(q=2k_F\) take part. If I add electrons, new phonons join. What compensates for them?

**A:** Each phonon contributes less. Its phase space is

\[
F(q)=\int\!\frac{d^2k}{(2\pi)^2}\,
\delta(\varepsilon_{\mathbf k}-E_F)\,\delta(\varepsilon_{\mathbf k+\mathbf q}-E_F).
\]

The radial integral \(\int k\,dk\,\delta(\varepsilon_{\mathbf k}-E_F)\) gives \(m/\hbar^2\) and sets \(k=k_F\). With \(\theta\) the angle between \(\mathbf k\) and \(\mathbf q\),

\[
F(q)=\frac{m}{4\pi^2\hbar^2}\int_0^{2\pi}\!d\theta\;
\delta\!\left(\frac{\hbar^2(q^2+2k_Fq\cos\theta)}{2m}\right).
\]

The argument vanishes at two angles, where \(\cos\theta=-q/2k_F\). Its slope there has magnitude

\[
\frac{\hbar^2k_Fq|\sin\theta|}{m}=\frac{\hbar^2q\sqrt{4k_F^2-q^2}}{2m}.
\]

Adding the two inverse slopes gives, for \(q<2k_F\),

\[
F(q)=\frac{m^2}{\pi^2\hbar^4\,q\sqrt{4k_F^2-q^2}}
=\frac{4N_1^2}{q\sqrt{4k_F^2-q^2}}.
\]

At fixed \(q/k_F\) this falls as \(1/k_F^2\), that is, as \(1/n\) in the density \(n\). The disc of participating phonons has area \(4\pi k_F^2\) and grows as \(n\). The sum over phonons is

\[
\int\!\frac{d^2q}{(2\pi)^2}F(q)=\frac{2N_1^2}{\pi}\int_0^{2k_F}\!\frac{dq}{\sqrt{4k_F^2-q^2}}
=\frac{2N_1^2}{\pi}\,\frac{\pi}{2}=N_1^2.
\]

So the weight of a particular phonon does depend on density, while the sum in \(\lambda\) does not. This weight is proportional to the linewidth that electrons give the phonon only when \(\hbar\omega\) is small compared with the electronic transition energies at that \(q\). A phonon of finite energy has no such linewidth at small \(q\), where \(F\) is largest.

**Q:** Is this a property of two dimensions, or of your constant \(D\)?

**A:** Here it rests on both the flat density of states and a ratio \(D/\omega\) that does not depend on \(q\). Suppose that the coupling were \(D_1q\) instead of \(D\), with the same fixed \(\omega\). The weight in the last integral then gives, with \(q=2k_F\sin\varphi\),

\[
\langle q^2\rangle=4k_F^2\langle\sin^2\varphi\rangle=2k_F^2,
\qquad
\lambda=N_1\frac{2D_1^2k_F^2}{\rho\omega^2}\propto n.
\]

The density of states is still flat, yet \(\lambda\) is proportional to density. If the frequency were also proportional to \(q\), as for a long-wavelength acoustic phonon, the ratio would be constant again and \(\lambda\) would not depend on density.

**Q:** Now let a second kind of valley start to fill. What enters the formula?

**A:** Label the valleys of one spin by \(a,b\), and let phonons conserve spin. Each pair has its own \(W_{ab}=D_{ab}^2/(\rho\omega_{ab}^2)\), and its double delta sum gives \(N_aN_b\). Therefore

\[
\lambda_a=\sum_bN_bW_{ab},\qquad
\lambda=\frac{\sum_aN_a\lambda_a}{\sum_aN_a}.
\]

The first quantity belongs to an electron in valley \(a\); the second is the average over the Fermi surface. A two-dimensional parabolic valley contributes \(N_a=0\) below its bottom and its full constant value above it. This sudden entry permits a jump.

Let the occupied valleys have total density of states \(N_P\) and average coupling \(\lambda_P\). Let the new valleys add \(N_S\). Each old electron gains a coupling \(\lambda_{PS}\) from final states in the new valleys, assumed equal for all old valleys. A new electron has total coupling \(\lambda_S\). Then

\[
\lambda_{\rm after}=\frac{N_P(\lambda_P+\lambda_{PS})+N_S\lambda_S}{N_P+N_S},
\]

and subtracting \(\lambda_P\) gives

\[
\Delta\lambda=\frac{N_P\lambda_{PS}+N_S(\lambda_S-\lambda_P)}{N_P+N_S}.
\]

**Q:** So a step in the density of states need not raise \(\lambda\)?

**A:** Correct. If the new valley is an identical copy with no intervalley coupling, then \(\lambda_{PS}=0\) and \(\lambda_S=\lambda_P\), so there is no jump. If the new electrons do not couple to phonons at all, \(\lambda_S=\lambda_{PS}=0\) and the average falls. An upward jump requires a positive numerator: new scattering channels, more strongly coupled new electrons, or both.

**Q:** Please put numbers in, for something like electron-doped monolayer MoS₂.

**A:** I use rough parameters in that regime. For each spin there are two K valleys with mass \(0.5\,m_e\). Three Q valleys lie \(\Delta=100\) meV higher, with masses \(0.5\) and \(0.98\,m_e\) along their axes, so their density-of-states mass is \(0.70\,m_e\). I count the lower spin-split Q branch and neglect the small spin splitting at K. The mass density is \(3.1\times10^{-7}\) g/cm².

All intravalley processes have \(D=4\times10^8\) eV/cm and \(\hbar\omega=50\) meV. All intervalley ones have \(2\times10^8\) eV/cm and 30 meV. The formulas give

- \(N_K=1.044\times10^{14}\) and \(N_Q=1.462\times10^{14}\) eV⁻¹cm⁻²;
- \(W_{\rm intra}=1.433\times10^{-16}\) and \(W_{\rm inter}=0.995\times10^{-16}\) eV cm².

Before Q fills, an electron in K can scatter within K or to the other K valley:

\[
\lambda=N_KW_{\rm intra}+N_KW_{\rm inter}=0.0150+0.0104=0.0254.
\]

This holds at \(E_F=25\) meV, where \(n=1.04\times10^{13}\) cm⁻², and at 90 meV, where \(n=3.76\times10^{13}\) cm⁻². The phonon disc is 3.6 times larger in the second case, and the weight at equal \(q/k_F\) is 3.6 times smaller.

With two spins and two K valleys, the Q valleys begin to fill at

\[
n_c=2\cdot2N_K\Delta=4(1.044\times10^{14})(0.1)=4.18\times10^{13}\ \text{cm}^{-2}.
\]

**Q:** What happens just above that density?

**A:** A K electron gains three Q valleys as destinations:

\[
3N_QW_{\rm inter}=0.0437,\qquad \lambda_K=0.0254+0.0437=0.0690,
\]

where the last digit comes from the unrounded values. An electron in Q can reach two K valleys, its own valley and two other Q valleys:

\[
\lambda_Q=2N_KW_{\rm inter}+N_QW_{\rm intra}+2N_QW_{\rm inter}=0.0708.
\]

The Q valleys hold 67.7% of the new density of states, so

\[
\lambda=0.323(0.0690)+0.677(0.0708)\simeq0.070.
\]

The average has jumped by a factor of 2.8. It is the same at \(E_F=120\) and 150 meV, although the density rises from \(6.8\times10^{13}\) to \(1.07\times10^{14}\) cm⁻². Had the Q valleys been present without any coupling, \(\lambda\) would instead have fallen to \(0.323\times0.0254=0.0082\).

**Q:** A few electrons at the bottom of Q change everything at once? My samples are not at zero temperature.

**A:** The jump belongs to the zero-temperature definition. At temperature \(T\) I replace the two delta functions by a common energy \(E\), averaged with weight \(-f'(E)\), where \(f\) is the Fermi function. Any pair that involves Q is open only for \(E>\Delta\), so its weight is

\[
\int_\Delta^\infty[-f'(E)]\,dE=f(\Delta)=\frac{1}{e^{(\Delta-\mu)/k_BT}+1},
\]

with \(\mu\) the chemical potential. This weight rises from 10% to 90% while \(\mu\) moves by \(2k_BT\ln9\). The width is 3.8 meV at 10 K but 114 meV at 300 K, more than \(\Delta\) itself. I average the double sum and the density of states \(N\) separately, both with weight \(-f'(E)\), and then divide. At fixed \(\mu=80\) meV, this gives \(\lambda=0.0254\) at 10 K and already 0.052 at 300 K. At room temperature this model has a broad crossover, not a visible step.

**Q:** If I cool the sample and measure the effective mass of the K electrons, will I see the step?

**A:** Not as a discontinuity, because the mass also responds to virtual transitions. To leading order in \(|g|^2\), let valley \(b\) contribute \(\lambda_b=N_bW\) when filled, and let \(\Omega\) be the phonon energy. With energies measured from \(E_F\), its part of the electron self-energy at \(T=0\) is

\[
\Sigma_b(x)=\frac{\Omega\lambda_b}{2}\left[
\int_{\rm empty}\!\frac{d\varepsilon}{x-\varepsilon-\Omega}
+\int_{\rm filled}\!\frac{d\varepsilon}{x-\varepsilon+\Omega}\right].
\]

The prefactor is \(A|g|^2N_b\), rewritten with the definition of \(W\). Because \(\Sigma_b\) does not depend on momentum, the relative mass increase is \(-\Sigma_b'(0)\).

Let the valley bottom lie a distance \(d\) below \(E_F\), and let the band extend far upward. Then

\[
-\Sigma_b'(0)=\frac{\Omega\lambda_b}{2}\left[\int_0^\infty\!\frac{d\varepsilon}{(\varepsilon+\Omega)^2}
+\int_{-d}^0\!\frac{d\varepsilon}{(\Omega-\varepsilon)^2}\right]
=\lambda_b\left[1-\frac{\Omega}{2(\Omega+d)}\right].
\]

If the bottom lies \(d\) above \(E_F\), there are no filled states and the first integral starts at \(d\):

\[
-\Sigma_b'(0)=\lambda_b\,\frac{\Omega}{2(\Omega+d)}.
\]

Both expressions equal \(\lambda_b/2\) at \(d=0\), so the mass is continuous. The full \(\lambda_b\) is recovered when \(d\gg\Omega\). For the K electron the sum over valleys gives 0.038, 0.043 and 0.049 at \(E_F=90\), 100 and 110 meV, and 0.058 at 150 meV. The last value is still below \(\lambda_K=0.069\). These values assume bands without an upper edge; a band top 0.3 eV above \(E_F\) would lower each by about 0.0035. At 90 meV the still-empty Q valleys already supply \(0.0437\times30/(2\times40)=0.016\).

The same formula qualifies the plateau at low density: as \(E_F\to0\), a single valley's mass enhancement tends to \(\lambda/2\), although the Fermi-surface \(\lambda\) stays constant.

**Q:** You called the potential unscreened. How much rests on that?

**A:** For a phonon that shifts all K valleys alike, a great deal. The static response of one valley and spin to a potential of wave vector \(q\) is

\[
\chi(q)=2\,\mathrm{P}\!\!\int\!\frac{d^2k}{(2\pi)^2}\,
\frac{f_{\mathbf k}}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}}.
\]

The principal-value angular integral of \(1/(q^2+2kq\cos\theta)\) is \(2\pi/(q\sqrt{q^2-4k^2})\) for \(k<q/2\), and zero otherwise. For \(q<2k_F\) this leaves

\[
\chi=\frac{2m}{\pi\hbar^2q}\int_0^{q/2}\!\frac{k\,dk}{\sqrt{q^2-4k^2}}
=\frac{2m}{\pi\hbar^2q}\,\frac q4=N_1.
\]

The total response \(4N_K\) times the two-dimensional Coulomb interaction \(e^2/(2\epsilon_0\kappa q)\) is \(q_s/q\), so screening divides the potential by \(1+q_s/q\), with \(q_s=4N_Ke^2/(2\epsilon_0\kappa)\). For a surrounding dielectric constant \(\kappa=10\), \(q_s=3.8\) nm⁻¹, while \(k_F\) is 0.57 nm⁻¹ at 25 meV and 1.09 nm⁻¹ at 90 meV.

The intravalley part of \(\lambda\) is multiplied by the average of \([q/(q+q_s)]^2\) over the Fermi circle. Numerical quadrature gives 0.029 at 25 meV and 0.076 at 90 meV. In this static estimate, that part is strongly reduced and grows with density. If the intervalley part is left as it was, the total before Q fills becomes about 0.011 at 25 meV and 0.012 at 90 meV instead of 0.025.

Static screening assumes that the electrons follow the phonon without delay. A 50 meV phonon is too fast for that when \(E_F\) is only 25 meV, and near a plasmon resonance the coupling can even be enhanced. A constant \(\kappa\) also leaves out the polarizability of the layer itself: replacing \(\kappa\) by \(\kappa+r_0q\), with \(r_0\approx4\) nm, raises the two factors to about 0.05 and 0.15. These numbers therefore show the static limit, not a prediction for this mode.

**Q:** Does doping not change the phonon frequency as well?

**A:** In the unscreened model, yes. The electrons lower the energy per area by \(\tfrac12N_{\rm tot}D^2u^2\), where \(N_{\rm tot}\) sums both spins. The static estimate is therefore

\[
\omega_s^2=\omega^2(1-N_{\rm tot}W_{\rm intra}).
\]

In this static estimate, the frequency of the intravalley mode falls by 3.0% before Q fills and by 9.8% after, if \(D\) is the same in all valleys and \(q\) lies in the flat range of each. Under that condition the softening does not depend on density between thresholds. At a fixed \(q\) it grows gradually after a threshold, because a new valley responds fully only once its Fermi surface is large enough for \(q\) to lie in its flat range. The estimate requires \(\hbar\omega\) to be small compared with the energies of the electronic transitions at that \(q\), which is not generally true here. If the electrons respond at 50 meV instead of statically, the frequency at \(q=k_F\) and \(E_F=25\) meV rises slightly, by about 0.4%, which is much less than the half-width of about 2.6% of the frequency that the same electrons give the line. At \(E_F=90\) meV and \(q=k_F\) the fall of 3.0% is recovered. So even the sign can change at low density or small \(q\). A mode that shifts all valleys alike is also screened: dividing the response by \(1+q_s/q\) reduces the static fall at \(q=k_F\) from 3.0% to 0.4% at 25 meV and 0.7% at 90 meV. If your \(\omega\) was measured in the doped layer, it already contains the shift.

**Q:** How close is all this to a real MoS₂ transistor?

**A:** The K and Q valleys and the order of the masses are appropriate, but one \(D\) for each class of process replaces many phonon modes, so the values of \(\lambda\) illustrate the step and are not estimates for the material. An intravalley acoustic mode with a deformation potential near 4.5 eV and a sound velocity of 6.6 km/s would alone add 0.025 if unscreened. The two K valleys of one spin reach the three Q valleys through different phonons, near Q and near M, which need not couple equally. Gated MoS₂ superconducts near 10 K, which by the McMillan formula with 30 meV phonons and \(\mu^*=0.1\) needs \(\lambda\approx0.65\), far above 0.07. The valley separation is uncertain: 50 or 200 meV would move \(n_c\) to \(2.1\times10^{13}\) or \(8.4\times10^{13}\) cm⁻², without changing the ideal step. The bands are also not quite parabolic. With \(\varepsilon(1+\alpha\varepsilon)=\hbar^2k^2/2m\), the density of states is \(N_1(1+2\alpha\varepsilon)\). For a rough \(\alpha=1\) eV⁻¹ it has risen by 20% at 100 meV, so the plateau slopes. The upper Q branch, taken 70 meV above the lower, would open at \(1.32\times10^{14}\) cm⁻² and raise \(\lambda\) to 0.114 if it had the same couplings. Screening and room temperature change the picture as well, as estimated above.

**Q:** Can an ordinary gate reach the threshold?

**A:** The charge needed is \(en_c=6.7\) µC/cm². From one side, the gate field is \(en_c/(\epsilon_0\kappa_g)\), with \(\kappa_g\) the dielectric constant of the insulator. For \(\kappa_g=3.9\), as in SiO₂, this is 19 MV/cm, above its rough breakdown field of 10 MV/cm. For \(\kappa_g=20\) it is 3.8 MV/cm, which is near the breakdown range of such oxides. An electrolyte gate or chemical doping is the more plausible route. Cooling the sample until \(2k_BT\ln9\) is well below \(\Delta\) removes most of the thermal smearing, but the finite phonon energy still makes the mass of the K electrons change gradually.

Numerical values quoted here were computed with a short program.
